# Response time and noise of hot-electron bolometers

A hot-electron bolometer absorbs power in the electrons of a small metal bridge and reads the rise of their temperature. Two paths can carry the heat away: emission of phonons inside the bridge, and diffusion of hot electrons into the contacts. This page derives the thermal conductance, response time and noise for each path separately.

## Premises and conventions

1. The bridge is a normal metal of length $L$, cross-section $A$ and volume $V=AL$. Its conductivity $\sigma$ is uniform and independent of temperature, so its resistance is $R=L/(\sigma A)$.
2. Electrons have a Fermi distribution at a local temperature $T_e$. Their heat capacity per volume is $\gamma T_e$.
3. Phonons stay at a fixed temperature $T_p$.
4. The thermometer adds neither heat nor noise, and the bias heating does not change when $T_e$ changes.
5. Spectral densities $S$ are one-sided, that is, defined for positive frequencies in Hz. Frequencies $\omega$ satisfy $\hbar\omega\ll k_BT$.
6. The noise-equivalent power (NEP) is referred to power absorbed uniformly along the bridge. It is the rms signal power that equals the noise in a bandwidth of one hertz.

## Phonon cooling

Here the contacts pass charge but block heat. Heating and cooling are then uniform, and so is $T_e$.

### Rates of emission and absorption

Let $f(E)$ be the Fermi function at $T_e$, and let

$$n_i(\epsilon)=\frac{1}{e^{\epsilon/k_BT_i}-1},\qquad i=e,p .$$

The function $n_p$ is the phonon occupation, while $n_e$ is a shorthand that arises from the electrons. An electron that emits a phonon of energy $\epsilon$ needs a filled initial state and an empty final state. Direct algebra gives

$$f(E)\,[1-f(E-\epsilon)]=n_e(\epsilon)\,[f(E-\epsilon)-f(E)] .$$

The integral of the last bracket over $E$ is $\epsilon$, because the two functions are the same step shifted by $\epsilon$. The emission window is therefore $\epsilon n_e$. For absorption, the same algebra gives

$$f(E)\,[1-f(E+\epsilon)]=(1+n_e)\,[f(E)-f(E+\epsilon)],$$

and the window is $\epsilon(1+n_e)$.

The model premise for the coupling is a weight $a\epsilon^2$, with $a$ constant, for the phonon density and matrix element together. Including the phonon factors $1+n_p$ for emission and $n_p$ for absorption, the event rates per volume and phonon energy are

$$r_{\rm em}=a\epsilon^3 n_e(1+n_p),\qquad r_{\rm abs}=a\epsilon^3(1+n_e)n_p .$$

### Power, conductance and response time

In the difference of the rates the product $n_en_p$ cancels. The net power from electrons to phonons is

$$P=V\int_0^\infty \epsilon\,(r_{\rm em}-r_{\rm abs})\,d\epsilon
=Va\int_0^\infty\epsilon^4(n_e-n_p)\,d\epsilon .$$

The upper limit is infinite under the premise that $k_BT$ lies far below the largest phonon energy. With $\int_0^\infty x^4/(e^x-1)\,dx=24\,\zeta(5)$, where $\zeta$ is the Riemann zeta function,

$$P=\Sigma V\,(T_e^5-T_p^5),\qquad \Sigma=24\,\zeta(5)\,a\,k_B^5 .$$

The conductance is the derivative with respect to $T_e$ at fixed $T_p$:

$$G_p=\frac{\partial P}{\partial T_e}=5\Sigma VT_e^4 .$$

For a small signal $\delta P(t)$ on top of a steady heating power, energy conservation reads

$$\gamma VT_e\,\frac{d\,\delta T}{dt}=-G_p\,\delta T+\delta P(t).$$

Without a signal, $\delta T$ decays exponentially with the time

$$\tau_p=\frac{\gamma VT_e}{G_p}=\frac{\gamma}{5\Sigma T_e^3}.$$

The volume has cancelled, so at the same $T_e$ a smaller bridge has a smaller $G_p$ and the same response time.

### Noise

Emission and absorption events are taken as independent and instantaneous. Independent events of energy $\epsilon$ at rate $r$ produce a power noise $2\epsilon^2r$ (Schottky's formula). Emission and absorption transfer energy in opposite directions, but the square removes the sign and their noises add:

$$S_P=V\int_0^\infty2\epsilon^2(r_{\rm em}+r_{\rm abs})\,d\epsilon
=2aV\int_0^\infty\epsilon^5\,(n_e+n_p+2n_en_p)\,d\epsilon .$$

This random power enters the energy balance in the same place as $\delta P$. Signal and noise are filtered alike, hence $\mathrm{NEP}^2=S_P$.

The integral can be bounded from both sides. For the upper bound, $(n_e-n_p)^2\ge0$ gives $2n_en_p\le n_e^2+n_p^2$, so the bracket is at most $n_e(1+n_e)+n_p(1+n_p)$. Since $\epsilon\,n(1+n)=k_BT^2\,\partial n/\partial T$,

$$\int_0^\infty\epsilon^5n(1+n)\,d\epsilon
=k_BT^2\frac{d}{dT}\left[24\,\zeta(5)(k_BT)^5\right]
=120\,\zeta(5)\,(k_BT)^6 .$$

For the lower bound, drop the positive product $2n_en_p$ and use $\int_0^\infty x^5/(e^x-1)\,dx=120\,\zeta(6)$. Replacing $a$ by $\Sigma/(24\,\zeta(5)k_B^5)$ in both cases gives

$$\frac{\zeta(6)}{\zeta(5)}\;\le\;\frac{S_P}{10k_B\Sigma V(T_e^6+T_p^6)}\;\le\;1 .$$

The ratio $\zeta(6)/\zeta(5)$ is 0.9811. Within this margin, for any pair of temperatures,

$$\mathrm{NEP}_p^2\simeq10\,k_B\Sigma V\,(T_e^6+T_p^6).$$

At $T_e=T_p=T$ the upper bound becomes an equality, because then $n_e=n_p$. The result is

$$\mathrm{NEP}_p^2=20\,k_B\Sigma VT^6=4k_BT^2G_p ,$$

as the fluctuation–dissipation theorem requires.

## Diffusion cooling

Now the contacts are open to heat and hold both ends of the bridge at $T_0$. Phonon exchange inside the bridge is left out. The electronic thermal conductivity obeys the Wiedemann–Franz law,

$$\kappa=\mathcal L_0\sigma T_e,\qquad \mathcal L_0=\frac{\pi^2k_B^2}{3e^2},$$

where the Lorenz number $\mathcal L_0$ is not to be confused with the length $L$.

### Temperature profile under bias

A voltage $U$ creates the uniform field $U/L$ and the heating $\sigma U^2/L^2$ per volume. The steady heat balance is

$$\frac{d}{dx}\left(\mathcal L_0\sigma T_e\frac{dT_e}{dx}\right)+\frac{\sigma U^2}{L^2}=0 .$$

Because $T_e\,dT_e/dx=\tfrac12\,d(T_e^2)/dx$, this equation is linear in $T_e^2$:

$$\frac{d^2(T_e^2)}{dx^2}=-\frac{2U^2}{\mathcal L_0L^2}.$$

Two integrations with $T_e(0)=T_e(L)=T_0$ yield

$$T_e^2=T_0^2+\frac{U^2}{\mathcal L_0}\,\frac{x}{L}\left(1-\frac{x}{L}\right).$$

### Conductance

For weak heating write $T_e=T_0+\delta T$ and keep first order, so that $T_e^2-T_0^2=2T_0\,\delta T$. The average of $(x/L)(1-x/L)$ over the bridge is $1/6$, and the mean rise is

$$\langle\delta T\rangle=\frac{U^2}{12\,\mathcal L_0T_0}.$$

The dissipated power is $U^2/R$. The conductance, defined with the mean rise, is

$$G_d=\frac{U^2/R}{\langle\delta T\rangle}=\frac{12\,\mathcal L_0T_0}{R}.$$

A uniformly absorbed signal has the same spatial form as the Joule heating, so the same $G_d$ applies to it.

### Response time

After the extra heating is switched off, the linearised balance is

$$\gamma T_0\frac{\partial\,\delta T}{\partial t}=\kappa\frac{\partial^2\delta T}{\partial x^2}
\quad\Longrightarrow\quad
\frac{\partial\,\delta T}{\partial t}=D\frac{\partial^2\delta T}{\partial x^2},\qquad D=\frac{\kappa}{\gamma T_0}=\frac{\mathcal L_0\sigma}{\gamma}.$$

With $\delta T=0$ at the ends, the modes are $\sin(m\pi x/L)$, $m=1,2,\dots$, with decay times $L^2/(m^2\pi^2D)$. The slowest mode sets the response time

$$\tau_d=\frac{L^2}{\pi^2D}.$$

To see its weight, expand the initial parabola:

$$\frac xL\left(1-\frac xL\right)=\sum_{m\ \rm odd}\frac{8}{\pi^3m^3}\sin\frac{m\pi x}{L}.$$

The average of each sine with odd $m$ is $2/(m\pi)$. Dividing by the initial average $1/6$ gives

$$\frac{\langle\delta T\rangle(t)}{\langle\delta T\rangle(0)}=\sum_{m\ \rm odd}\frac{96}{\pi^4m^4}\,e^{-m^2t/\tau_d}.$$

The term $m=1$ carries a fraction 0.9855 of the initial signal. The ratio of total heat capacity to conductance is a different time, $\gamma VT_0/G_d=L^2/(12D)$. It gives the initial slope of this decay, whereas $\tau_d$ governs the late decay.

### Noise

Take the limit of weak heating and of frequencies far below $1/\tau_d$. A slice of length $\Delta x$ has conductance $\kappa A/\Delta x$, so by the fluctuation–dissipation theorem its random heat current has spectral density $4k_BT_0^2\kappa A/\Delta x$. Different slices are independent. In the continuum this is a source $\xi(x)$ with correlation density

$$S_\xi(x,x')=4k_BT_0^2\,\kappa A\,\delta(x-x').$$

At low frequency no heat accumulates, and the total heat current $J$ is the same at each $x$:

$$J=-\kappa A\frac{d\,\delta T}{dx}+\xi(x).$$

Integration by parts, with $\delta T=0$ at both ends, gives the mean temperature

$$\langle\delta T\rangle=-\frac1L\int_0^L\left(x-\frac L2\right)\frac{d\,\delta T}{dx}\,dx
=-\frac{1}{\kappa AL}\int_0^L\left(x-\frac L2\right)\xi(x)\,dx .$$

The constant $J$ dropped out because $x-L/2$ integrates to zero. Using $\int_0^L(x-L/2)^2dx=L^3/12$,

$$S_{\langle T\rangle}=\frac{4k_BT_0^2}{\kappa AL^2}\,\frac{L^3}{12}=\frac{4k_BT_0^2}{G_d},$$

since $12\kappa A/L=12\mathcal L_0T_0/R=G_d$. A signal power $\delta P$ produces $\langle\delta T\rangle=\delta P/G_d$. Referring the noise to the input multiplies it by $G_d^2$:

$$\mathrm{NEP}_d^2=4k_BT_0^2G_d .$$

## Illustration: a model nanobridge

The bridge is modelled as a normal metal, 1000 nm long, 100 nm wide and 40 nm thick. Phonons and contacts are at 300 mK, and the dissipated bias power is 2 × 10⁻¹⁴ W. The material parameters are assumed values of the model:

- $\Sigma$ = 2 × 10⁹ W m⁻³ K⁻⁵
- $\gamma$ = 300 J m⁻³ K⁻²
- $D$ = 2 cm²/s

From $\sigma=\gamma D/\mathcal L_0$ the resistance is 102 Ω.

**Contacts that block heat.** The balance $T_e=(T_p^5+P/\Sigma V)^{1/5}$ gives $T_e$ = 346 mK. Conductance, response time and noise are evaluated at this temperature.

**Contacts open to heat.** The same power needs a bias of 1.43 × 10⁻⁶ V and raises the mean electron temperature by 0.0231 mK. The conductance, response time and noise are those of the weak-heating limit at $T_0$.

| Quantity | Heat blocked (phonons) | Heat open (diffusion) |
|---|---|---|
| $G$ in W/K | 5.71 × 10⁻¹³ | 8.64 × 10⁻¹⁰ |
| $\tau$ in ns | 727 | 0.507 |
| NEP in aW/√Hz | 1.64 | 65.5 |

The phonon entry for the NEP uses the formula with $T_e^6+T_p^6$. The full integral for $S_P$ gives 1.64 in the same unit.

The omission of phonons in the open bridge can be checked. To first order they would remove the power $5\Sigma VT_0^4\langle\delta T\rangle$, and this extra cooling cannot increase $\langle\delta T\rangle$ above $P/G_d$. Their share of the power is therefore at most $5\Sigma VT_0^4/G_d$ = 3.75 × 10⁻⁴.

In this model, opening the contacts to heat shortens the response time by a factor of 1430 and raises the NEP by a factor of 40.0.